# Surface depletion and the Hall estimate of doping in gallium nitride: a program that tests the result

```python
"""
Result under test: in an n-type film of thickness d with donor density N and
surface band bending U, Hall sheet density / d is below N by the fraction W/d,
    W = sqrt(kappa U / (2 pi e^2 N))     (Gaussian units),
about 20 percent for GaN with d = 500 nm, N = 1e17 cm^-3, U = 1 eV.
The thermal tail of the electrons replaces U by U - kT.
Symbols: kappa static dielectric constant, e^2 in eV nm, lengths in nm,
energies in eV, densities in nm^-3 (1e-4 nm^-3 = 1e17 cm^-3).
Independent road: finite-difference solution of the nonlinear Poisson equation
and summation of the conductivity tensors of all layers of the film.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded

q = sc.e
e2 = q / (4 * np.pi * sc.epsilon_0) * 1e9            # eV nm
hbar2_over_m0 = sc.hbar**2 / (sc.m_e * q) * 1e18     # eV nm^2
kB = sc.k / q                                        # eV/K

# Rough typical GaN values and the given film
kappa, mass, donor_depth, mobility = 9.5, 0.2, 0.020, 500.0
N, d, U, T = 1e-4, 500.0, 1.0, 300.0
kT = kB * T
current, field = 100e-6, 0.5                         # A, T


def width(donors, bend, eps=kappa):
    """Depletion width from the sharp-edge formula."""
    return np.sqrt(eps * bend / (2 * np.pi * e2 * donors))


def interior_density(donors, n1):
    """Neutral interior: n = donors / (1 + n/n1)."""
    return 2 * donors / (1 + np.sqrt(1 + 4 * donors / n1))


def solve_film(donors, thick, bend, back=None, thermal=kT, n1=np.inf):
    """Newton solution of Poisson's equation on a grid.
    back=None: zero field at the back; otherwise band bending there.
    Returns electrons per area at each node and the surface slope."""
    steps = int(round(thick / 0.25))
    h = thick / steps
    z = np.linspace(0, thick, steps + 1)
    strength = 4 * np.pi * e2 / kappa
    nb = interior_density(donors, n1)
    u = bend * np.clip(1 - z / width(donors, bend), 0, None)**2
    if back is not None:
        u += back * np.clip(1 - (thick - z) / width(donors, back), 0, None)**2

    def charge(v):
        n = nb * np.exp(-v / thermal)
        ratio = n / n1
        value = donors / (1 + ratio) - n
        slope = (n + donors * ratio / (1 + ratio)**2) / thermal
        return value, slope

    converged = False
    for _ in range(200):
        rho, drho = charge(u)
        res = np.zeros_like(u)
        res[1:-1] = (u[2:] - 2 * u[1:-1] + u[:-2]) / h**2 - strength * rho[1:-1]
        res[0] = (u[0] - bend) / h**2
        band = np.zeros((3, len(u)))
        band[0, 2:] = 1 / h**2
        band[1, :] = -2 / h**2 - strength * drho
        band[2, :-2] = 1 / h**2
        band[1, 0] = 1 / h**2
        if back is None:
            res[-1] = 2 * (u[-2] - u[-1]) / h**2 - strength * rho[-1]
            band[2, -2] = 2 / h**2
        else:
            res[-1] = (u[-1] - back) / h**2
            band[1, -1] = 1 / h**2
        new = np.clip(u + solve_banded((1, 1), band, -res), 0, None)
        change = np.max(np.abs(new - u))
        u = new
        if change < 1e-9:
            converged = True
            break
    assert converged
    weights = np.full(len(u), h)
    weights[[0, -1]] = h / 2
    sheets = nb * np.exp(-u / thermal) * weights
    surface_slope = (u[0] - u[1]) / h + h / 2 * strength * charge(u)[0][0]
    return sheets, surface_slope


def hall_density(sheets, mob, b):
    """Hall sheet density (nm^-2) from the summed layer tensors.
    Force balance in each layer: v = -mu (E + v x B)."""
    mu = np.asarray(mob, float) * 1e-4 * np.ones(len(sheets))
    balance = np.zeros((len(sheets), 2, 2))
    balance[:, 0, 0] = balance[:, 1, 1] = 1
    balance[:, 0, 1] = mu * b
    balance[:, 1, 0] = -mu * b
    layer = (q * sheets * 1e18 * mu)[:, None, None] * np.linalg.inv(balance)
    rho = np.linalg.inv(layer.sum(axis=0))
    return b / (q * abs(rho[1, 0])) * 1e-18


# --- Missing electrons: numerical Poisson solution against the formula
for donors, thick, bend in [(N, d, U), (3e-4, 300.0, 0.7), (0.5e-4, 600.0, 1.2)]:
    sheets, slope = solve_film(donors, thick, bend)
    missing = donors * thick - sheets.sum()
    assert abs(missing / (donors * width(donors, bend - kT)) - 1) < 1e-3
    slope_formula = np.sqrt(8 * np.pi * e2 * donors / kappa * (bend - kT))
    assert abs(slope / slope_formula - 1) < 1e-3

# --- The film of the example
W = width(N, U)
debye = np.sqrt(kappa * kT / (4 * np.pi * e2 * N))
sheets, slope = solve_film(N, d, U)
n_num = hall_density(sheets, mobility, field)
n_hand = N * (d - W)
short_hand, short_num = W / d, 1 - n_num / (N * d)
assert abs(n_num / n_hand - 1) < 0.01       # thermal tail is the difference
assert 0.18 < short_num < 0.22

# --- Hall effect of layers: uniform mobility at any field, then non-uniform
for b in (0.01, 0.5, 20.0):
    assert abs(hall_density(sheets, mobility, b) / sheets.sum() - 1) < 1e-8
graded = mobility * np.linspace(0.2, 1.0, len(sheets))
n_graded = hall_density(sheets, graded, 0.01)
low_field = (sheets @ graded)**2 / (sheets @ graded**2)
assert abs(n_graded / low_field - 1) < 1e-5
assert n_graded < sheets.sum()

# --- Hall voltage: Gaussian formula against the tensor result in SI
c = sc.c
statvolt = (current * 10 * c) * (field * 1e4) / (
    sheets.sum() * 1e14 * (q * 10 * c) * (100 * c))
hall_volt = statvolt * c * 1e-6
assert abs(hall_volt / (current * field / (q * n_num * 1e18)) - 1) < 1e-8


# --- Doping recovered from the Hall sheet density
def recover(n_sheet, thick, bend):
    b = np.sqrt(kappa * bend / (2 * np.pi * e2))
    return ((b + np.sqrt(b * b + 4 * thick * n_sheet)) / (2 * thick))**2


N_rec = recover(n_num, d, U)
N_rec_tail = recover(n_num, d, U - kT)
assert abs(N_rec / N - 1) < 0.01 and abs(N_rec_tail / N - 1) < 1e-3


# --- Incomplete ionisation
def band_density(temp):
    return 2 * (mass * kB * temp / (2 * np.pi * hbar2_over_m0))**1.5


frozen = {}
for temp in (300.0, 450.0):
    th = kB * temp
    n1 = band_density(temp) / 2 * np.exp(-donor_depth / th)
    nb = interior_density(N, n1)
    total = solve_film(N, d, U, thermal=th, n1=n1)[0].sum()
    # the tail at the depletion edge shifts it by a fraction of a Debye length
    tail = 0.5 * debye * np.sqrt(temp / T) / (d - W)
    assert abs(total / (nb * (d - W)) - 1) < tail
    frozen[temp] = (nb / N, 1 - total / (N * d))


# --- Hall factor for relaxation time proportional to energy^s
def hall_factor(s):
    def mean(p):
        return quad(lambda x: x**(1.5 + p) * np.exp(-x), 0, 80, limit=200)[0]
    return mean(2 * s) * mean(0) / mean(s)**2


r_phonon, r_impurity = hall_factor(-0.5), hall_factor(1.5)
assert abs(r_phonon - 3 * np.pi / 8) < 1e-5
assert abs(r_impurity - 315 * np.pi / 512) < 1e-5
short_r = 1 - n_num / r_phonon / (N * d)
short_both = 1 - (1 - frozen[300.0][1]) / r_phonon

# --- Second depleted layer at the back
back_bend = 0.5
two_sided = solve_film(N, d, U, back=back_bend)[0].sum()
two_formula = N * (d - width(N, U - kT) - width(N, back_bend - kT))
assert abs(two_sided / two_formula - 1) < 1e-3

# --- Conducting interface layer of low mobility
extra, extra_mob = 0.02, 50.0                        # nm^-2, cm^2/Vs
n_par = hall_density(np.append(sheets, extra),
                     np.append(np.full(len(sheets), mobility), extra_mob), field)
assert n_num < n_par < n_num + extra

# --- Fermi statistics: error of the Boltzmann law in the interior
Nc = band_density(T)
eta = np.log(N / Nc)
fermi = 2 / np.sqrt(np.pi) * quad(
    lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60, limit=200)[0]
boltz_error = np.exp(eta) / fermi - 1
assert abs(boltz_error / (N / Nc / np.sqrt(8)) - 1) < 0.02

# --- Tunnelling exponent through the parabolic barrier at the band edge
exponent = 2 * quad(lambda z: np.sqrt(
    2 * mass * U / hbar2_over_m0) * (1 - z / W), 0, W)[0]
plasma = np.sqrt(4 * np.pi * e2 * N * hbar2_over_m0 / (mass * kappa))
assert abs(exponent / (2 * U / plasma) - 1) < 1e-8

print(f"film thickness                     {d:.0f} nm")
print(f"donor density                      {N*1e21:.2e} cm^-3")
print(f"surface band bending               {U:.2f} eV")
print(f"dielectric constant (rough)        {kappa:.1f}")
print(f"effective mass (rough)             {mass:.2f} m0")
print(f"donor depth (rough)                {donor_depth*1e3:.0f} meV")
print(f"mobility (rough)                   {mobility:.0f} cm^2/Vs")
print(f"temperature                        {T:.0f} K")
print(f"thermal energy kT                  {kT:.5f} eV")
print(f"e^2                                {e2:.4f} eV nm")
print(f"Debye length                       {debye:.1f} nm")
print(f"depletion width W                  {W:.1f} nm")
print(f"W with U - kT                      {width(N, U-kT):.1f} nm")
print(f"N d                                {N*d*1e14:.3e} cm^-2")
print(f"sheet density N(d-W)               {n_hand*1e14:.3e} cm^-2")
print(f"sheet density, numerical           {n_num*1e14:.3e} cm^-2")
print(f"apparent doping, formula           {n_hand/d*1e21:.3e} cm^-3")
print(f"apparent doping, numerical         {n_num/d*1e21:.3e} cm^-3")
print(f"shortfall W/d                      {100*short_hand:.1f} %")
print(f"shortfall, numerical               {100*short_num:.1f} %")
print(f"correction factor 1/(1-W/d)        {1/(1-short_hand):.3f}")
print(f"current                            {current*1e6:.0f} uA")
print(f"magnetic field                     {field:.2f} T")
print(f"Hall voltage                       {hall_volt*1e3:.2f} mV")
print(f"recovered doping, with U           {N_rec*1e21:.3e} cm^-3")
print(f"recovered doping, with U - kT      {N_rec_tail*1e21:.3e} cm^-3")
for eps in (8.9, 10.4):
    print(f"W/d for dielectric constant {eps:4.1f}   {100*width(N, U, eps)/d:.1f} %")
for bend in (0.5, 1.5):
    print(f"W/d for band bending {bend:.1f} eV        {100*width(N, bend)/d:.1f} %")
for temp, (fraction, short) in frozen.items():
    print(f"ionised interior donors, {temp:.0f} K     {100*fraction:.1f} %")
    print(f"shortfall with neutral donors, {temp:.0f} K  {100*short:.1f} %")
print(f"Hall factor, s = -1/2              {r_phonon:.3f}")
print(f"Hall factor, s = +3/2              {r_impurity:.3f}")
print(f"shortfall with factor s = -1/2     {100*short_r:.1f} %")
print(f"same plus neutral donors, 300 K    {100*short_both:.1f} %")
print(f"back band bending tried            {back_bend:.1f} eV")
print(f"shortfall with back depletion      {100*(1-two_sided/(N*d)):.1f} %")
print(f"interface layer density tried      {extra*1e14:.1e} cm^-2")
print(f"interface layer mobility tried     {extra_mob:.0f} cm^2/Vs")
print(f"shortfall with interface layer     {100*(1-n_par/(N*d)):.1f} %")
print(f"conduction-band density Nc         {Nc*1e21:.2e} cm^-3")
print(f"Boltzmann-law error in density     {100*boltz_error:.1f} %")
print(f"surface field                      {slope*10:.3f} MV/cm")
print(f"surface field / rough 3 MV/cm      {100*slope*10/3:.1f} %")
print(f"tunnelling exponent                {exponent:.0f} (no unit)")
print("all good")
```

Running it gives:

```
film thickness                     500 nm
donor density                      1.00e+17 cm^-3
surface band bending               1.00 eV
dielectric constant (rough)        9.5
effective mass (rough)             0.20 m0
donor depth (rough)                20 meV
mobility (rough)                   500 cm^2/Vs
temperature                        300 K
thermal energy kT                  0.02585 eV
e^2                                1.4400 eV nm
Debye length                       11.7 nm
depletion width W                  102.5 nm
W with U - kT                      101.1 nm
N d                                5.000e+12 cm^-2
sheet density N(d-W)               3.975e+12 cm^-2
sheet density, numerical           3.989e+12 cm^-2
apparent doping, formula           7.951e+16 cm^-3
apparent doping, numerical         7.977e+16 cm^-3
shortfall W/d                      20.5 %
shortfall, numerical               20.2 %
correction factor 1/(1-W/d)        1.258
current                            100 uA
magnetic field                     0.50 T
Hall voltage                       7.82 mV
recovered doping, with U           1.003e+17 cm^-3
recovered doping, with U - kT      1.000e+17 cm^-3
W/d for dielectric constant  8.9   19.8 %
W/d for dielectric constant 10.4   21.4 %
W/d for band bending 0.5 eV        14.5 %
W/d for band bending 1.5 eV        25.1 %
ionised interior donors, 300 K     85.8 %
shortfall with neutral donors, 300 K  31.6 %
ionised interior donors, 450 K     93.0 %
shortfall with neutral donors, 450 K  25.7 %
Hall factor, s = -1/2              1.178
Hall factor, s = +3/2              1.933
shortfall with factor s = -1/2     32.3 %
same plus neutral donors, 300 K    41.9 %
back band bending tried            0.5 eV
shortfall with back depletion      34.3 %
interface layer density tried      2.0e+12 cm^-2
interface layer mobility tried     50 cm^2/Vs
shortfall with interface layer     12.5 %
conduction-band density Nc         2.24e+18 cm^-3
Boltzmann-law error in density     1.6 %
surface field                      0.193 MV/cm
surface field / rough 3 MV/cm      6.4 %
tunnelling exponent                235 (no unit)
all good
```
